# Multiple-tau correlation of heat flux: memory, smoothing and integration error: test program

```python
"""Multiple-tau correlation of a heat flux.

Result under test: averaging M samples before correlating replaces the
correlation C(n) by a triangular average over |n| < M. At lags of
q or more blocks the error is small for relaxing exponentials, but it can be
large for weakly damped oscillations. The sum
over all channels of one level preserves the Green-Kubo integral up to a
known taper at its longest lag.

p: channels per level; m: averaging ratio; levels: number of levels;
M = m**level: samples per block; q = p/m: first coarse channel when spliced;
G = V C/(kB T^2): conductivity kernel in W/(m K ps); kappa: its integral.
All material parameters are rough model inputs for cubic BaTiO3.
"""
from collections import deque
import numpy as np
from scipy import constants as const
from scipy.signal import lfilter


class StreamingCorrelator:
    """Process one sample at a time, without storing the trajectory."""

    def __init__(self, p, m, levels):
        self.m, self.levels = m, levels
        self.recent = [deque(maxlen=p) for _ in range(levels)]
        self.sums = np.zeros((levels, p))
        self.counts = np.zeros((levels, p), dtype=int)
        self.partial = [0.0] * levels
        self.filled = [0] * levels

    def add(self, value, level=0):
        if level == self.levels:
            return
        self.recent[level].appendleft(value)
        for lag, old in enumerate(self.recent[level]):
            self.sums[level, lag] += value * old
            self.counts[level, lag] += 1
        self.partial[level] += value
        self.filled[level] += 1
        if self.filled[level] == self.m:
            average = self.partial[level] / self.m
            self.partial[level], self.filled[level] = 0.0, 0
            self.add(average, level + 1)


def array_correlator(data, p, m, levels):
    """Correlate block averages of many streams, one stream per row."""
    result = np.empty((data.shape[0], levels, p))
    for level in range(levels):
        size = data.shape[1]
        for lag in range(p):
            result[:, level, lag] = np.einsum(
                "ij,ij->i", data[:, :size-lag], data[:, lag:]) / (size-lag)
        usable = size // m * m
        data = sum(data[:, i:usable:m] for i in range(m)) / m
    return result


def smoothed(kernel, M, lags):
    offset = np.arange(-M + 1, M)
    weight = (M - np.abs(offset)) / M**2
    return np.array([weight @ kernel(np.abs(j*M + offset)) for j in lags])


def trapezoid(values, positions):
    return np.sum((values[1:] + values[:-1]) * np.diff(positions)) / 2


def spliced_curve(kernel, p, m, levels):
    positions, values = [], []
    for level in range(levels):
        lags = np.arange(0 if level == 0 else p//m, p)
        positions.extend(lags * m**level)
        values.extend(smoothed(kernel, m**level, lags))
    return np.array(positions), np.array(values)


def splice_bias(kernel, p, m, levels):
    """Return spliced integral minus fine trapezoid integral, in steps."""
    positions, values = spliced_curve(kernel, p, m, levels)
    fine = np.arange(positions[-1] + 1)
    return trapezoid(values, positions) - trapezoid(kernel(fine), fine)


def splice_bias_from_tails(amplitudes, z, p, m, levels):
    """Sum jumps between geometric tails and the shared-node terms."""
    def tail(M, start):
        return np.sum(amplitudes * np.exp(-z*start) * np.sinh(z*M)
                      / (4*M*np.sinh(z/2)**2)).real

    def point(M, start):
        factor = (np.sinh(M*z/2) / (M*np.sinh(z/2)))**2
        return np.sum(amplitudes * np.exp(-z*start) * factor).real

    total = 0.0
    for level in range(1, levels):
        M, previous = m**level, m**(level-1)
        start = (p//m) * M
        total += tail(M, start) - tail(previous, start)
        total += previous/2 * (point(M, start) - point(previous, start))
    return total


rng = np.random.default_rng(7319)
p, m, levels, dt = 16, 2, 10, 0.01
q = p // m

# Rough inputs: conductivity shares, relaxation times and optical oscillation.
kappa_parts = np.array([0.8, 1.2, 0.6])
tau = np.array([0.3, 2.0, 12.0])
optical_amplitude, optical_THz, optical_decay = 6.0, 5.0, 1.0
amplitudes = np.append(kappa_parts / tau, optical_amplitude)
rates = np.append(1/tau + 0j, 1/optical_decay - 2j*np.pi*optical_THz)
z_modes = rates * dt
kappa_true = np.sum(amplitudes / rates).real
kappa_optical = (amplitudes[-1] / rates[-1]).real


def model_kernel(n):
    return np.exp(-np.multiply.outer(np.abs(n), z_modes)).dot(amplitudes).real


def slow_kernel(n):
    decay = np.exp(-np.multiply.outer(np.abs(n), z_modes[:-1]))
    return decay.dot(amplitudes[:-1]).real


# Sample-by-sample recursion against separately formed block averages.
for test_p, test_m, test_levels in ((16, 2, 6), (12, 3, 5)):
    sequence = rng.normal(size=16384)
    stream = StreamingCorrelator(test_p, test_m, test_levels)
    for sample in sequence:
        stream.add(float(sample))
    online = stream.sums / stream.counts
    for level in range(test_levels):
        M = test_m**level
        blocks = sequence[:len(sequence)//M*M].reshape(-1, M).mean(axis=1)
        direct = [np.mean(blocks[j:] * blocks[:len(blocks)-j])
                  for j in range(test_p)]
        assert np.allclose(online[level], direct, rtol=1e-10, atol=1e-12)
    array_result = array_correlator(sequence[None, :], test_p, test_m,
                                    test_levels)[0]
    assert np.allclose(online, array_result, rtol=1e-10, atol=1e-12)
    measured_work = stream.counts.sum() / len(sequence)
    work_law = test_p*test_m/(test_m-1)*(1-test_m**(-test_levels))
    assert abs(measured_work/work_law - 1) < 0.01

# Triangular and closed forms against the definition as a double average.
for M in (1, 2, 4, 8, 32):
    index = np.arange(M)
    for j in (0, 1, 3, 8):
        separation = np.abs(j*M + index[None, :] - index[:, None])
        definition = model_kernel(separation).mean()
        assert np.isclose(smoothed(model_kernel, M, [j])[0], definition,
                          rtol=1e-11, atol=1e-11)
        if j > 0:
            factor = (np.sinh(M*z_modes/2)/(M*np.sinh(z_modes/2)))**2
            closed = np.sum(amplitudes*np.exp(-z_modes*j*M)*factor).real
            assert np.isclose(closed, definition, rtol=1e-10, atol=1e-10)

# Leading curvature error on a smooth function that is not an exponential.
bell = lambda n: np.exp(-(n/400.0)**2)
M, j = 16, 10
position = j*M
curvature = bell(position) * (4*position**2/400.0**4 - 2/400.0**2)
actual_error = smoothed(bell, M, [j])[0] - bell(position)
assert abs(actual_error/((M**2-1)*curvature/12) - 1) < 0.02

# Uniform smoothing error for relaxing exponentials, scanned over decades.
scan_errors = []
for decay_steps in np.geomspace(10, 10000, 91):
    relaxing = lambda n, s=decay_steps: np.exp(-n/s)
    for level in range(1, 9):
        M, lags = 2**level, np.arange(q, p)
        scan_errors.extend(smoothed(relaxing, M, lags) - relaxing(lags*M))
largest_relaxing_error = max(scan_errors)
smoothing_bound = np.exp(-2)/(3*q**2)
assert min(scan_errors) > -1e-12
assert abs(largest_relaxing_error/smoothing_bound - 1) < 0.03

# Nearly universal bias of the spliced integral.
universal_results = []
for test_p, test_m, test_levels, tolerance in (
        (16, 2, 12, 0.06), (64, 2, 10, 0.025), (48, 3, 7, 0.06)):
    first = test_p//test_m
    predicted = (1-test_m**-2)/(6*first**2*np.log(test_m))
    for decay_steps in (1000.0, 1400.0):
        relaxing = lambda n, s=decay_steps: np.exp(-n/s)
        actual = splice_bias(relaxing, test_p, test_m, test_levels)/decay_steps
        assert abs(actual/predicted - 1) < tolerance
        universal_results.append((actual, predicted))

# The optical oscillation and the channel count control the example's bias.
bias_16 = splice_bias(model_kernel, 16, 2, 10)*dt
bias_64 = splice_bias(model_kernel, 64, 2, 8)*dt
bias_slow = splice_bias(slow_kernel, 16, 2, 10)*dt
bias_tails = splice_bias_from_tails(amplitudes, z_modes, 16, 2, 10)*dt
assert abs(bias_16 - bias_tails) < 1e-4
assert abs(bias_16-bias_slow) > 3*abs(bias_slow)
assert abs(bias_64) < abs(bias_16)/5
curve_errors = []
for channels, depth in ((16, 10), (64, 8)):
    positions, values = spliced_curve(model_kernel, channels, 2, depth)
    curve_errors.append(np.max(np.abs(values-model_kernel(positions)))
                        / model_kernel(0))
assert curve_errors[0] > 10*smoothing_bound
assert curve_errors[1] < curve_errors[0]

# Complete-level sums against the fine sum with its linear cutoff.
for level in (2, 5, 9):
    M = m**level
    complete = smoothed(model_kernel, M, range(p))
    level_integral = M*dt*(complete[0]/2 + complete[1:].sum())
    fine = np.arange(p*M)
    taper = np.minimum(1, (p*M-fine)/M)
    fine_values = model_kernel(fine)*taper
    fine_integral = dt*(fine_values[0]/2 + fine_values[1:].sum())
    assert np.isclose(level_integral, fine_integral, rtol=1e-10)
complete_bias = level_integral - kappa_true
assert abs(complete_bias) < abs(bias_16)/10

# Synthetic stationary heat flux, in GW/m^2, for independent streams.
temperature, cell_nm, lattice_nm = 450.0, 4.0, 0.4
volume = (cell_nm*1e-9)**3
flux_to_kernel = volume/(const.k*temperature**2)*1e6
flux_rms = np.sqrt(model_kernel(0)/flux_to_kernel)
samples, stream_count, batch = 2**18, 96, 12
raw_lag = 2048
correlations, raw_estimates = [], []
for _ in range(stream_count//batch):
    flux = np.zeros((batch, samples))
    for amplitude, z in zip(amplitudes[:-1], z_modes[:-1].real):
        noise = rng.normal(size=flux.shape)
        noise[:, 1:] *= np.sqrt(-np.expm1(-2*z))
        flux += np.sqrt(amplitude)*lfilter([1], [1, -np.exp(-z)], noise)
    noise = rng.normal(size=flux.shape) + 1j*rng.normal(size=flux.shape)
    noise[:, 1:] *= np.sqrt(-np.expm1(-2*z_modes[-1].real))
    optical = lfilter([1], [1, -np.exp(-z_modes[-1])], noise)
    flux += np.sqrt(amplitudes[-1])*optical.real
    flux /= np.sqrt(flux_to_kernel)
    correlations.append(flux_to_kernel*array_correlator(flux, p, m, levels))
    raw_estimates.append(flux_to_kernel*np.einsum(
        "ij,ij->i", flux[:, :-raw_lag], flux[:, raw_lag:])/(samples-raw_lag))
correlations = np.concatenate(correlations)
raw_estimates = np.concatenate(raw_estimates)

table = []
for level in (1, 3, 5, 7, 8, 9):
    M = m**level
    estimates = correlations[:, level, q]
    expected = smoothed(model_kernel, M, [q])[0]
    standard_error = estimates.std(ddof=1)/np.sqrt(stream_count)
    assert abs(estimates.mean()-expected) < 5*standard_error
    table.append((q*M*dt, model_kernel(q*M), expected,
                  estimates.mean(), standard_error))

top_step = m**(levels-1)*dt
kappa_streams = top_step*(correlations[:, -1, 0]/2
                         + correlations[:, -1, 1:].sum(axis=1))
kappa_mean = kappa_streams.mean()
kappa_error = kappa_streams.std(ddof=1)/np.sqrt(stream_count)
assert abs(kappa_mean-level_integral) < 5*kappa_error
run_time = samples*dt
cutoff = (p-0.5)*top_step
relative_scatter = kappa_streams.std(ddof=1)/kappa_true
predicted_scatter = 2*np.sqrt(cutoff/run_time)
assert abs(relative_scatter/predicted_scatter - 1) < 0.30


def predicted_noise(correlation, lag, count, reach):
    k = np.arange(-reach, reach+1)
    terms = correlation[np.abs(k)]**2
    terms += correlation[np.abs(k+lag)]*correlation[np.abs(k-lag)]
    return np.sqrt(terms.sum()/(count-lag))


raw_correlation = model_kernel(np.arange(14000))
raw_noise_law = predicted_noise(raw_correlation, raw_lag, samples, 10000)
block_correlation = smoothed(model_kernel, 256, range(60))
block_noise_law = predicted_noise(block_correlation, 8, samples//256, 45)
raw_noise = raw_estimates.std(ddof=1)
block_noise = correlations[:, 8, 8].std(ddof=1)
assert abs(raw_noise/raw_noise_law - 1) < 0.30
assert abs(block_noise/block_noise_law - 1) < 0.30
assert block_noise < raw_noise

# Sizes of effects omitted by the synthetic classical flux.
def heat_capacity_ratio(frequency_THz):
    x = const.h*frequency_THz*1e12/(const.k*temperature)
    return (x/2/np.sinh(x/2))**2

highest_phonon_THz = 20.0
long_wave_share = (2*np.pi/cell_nm)/((6*np.pi**2)**(1/3)/lattice_nm)
atoms = 5*(cell_nm/lattice_nm)**3
temperature_fluctuation = temperature/np.sqrt(3*atoms)
work_example = sum(p/m**level for level in range(levels))

print(f"Channels p = {p}; ratio m = {m}; levels = {levels}; q = {q}")
print(f"Sampling interval = {dt:.3f} ps")
print(f"Longest stored lag = {(p-1)*top_step:.2f} ps")
print(f"Correlation sums: multiple-tau = {p*levels}")
print(f"Correlation sums: all fine lags = {(p-1)*m**(levels-1)+1}")
print(f"Products per sample, multiple-tau = {work_example:.2f}")
print(f"Temperature = {temperature:.0f} K; cell edge = {cell_nm:.1f} nm")
print(f"Lattice spacing = {lattice_nm:.2f} nm; atoms = {atoms:.0f}")
for index in range(3):
    print(f"Relaxing channel {index+1}: kappa = {kappa_parts[index]:.2f} W/(m K),"
          f" tau = {tau[index]:.1f} ps")
print(f"Optical: {optical_THz:.1f} THz, decay {optical_decay:.1f} ps,"
      f" amplitude {optical_amplitude:.1f} W/(m K ps)")
print(f"Kernel at zero lag = {model_kernel(0):.4f} W/(m K ps)")
print(f"RMS heat flux = {flux_rms:.2f} GW/m^2")
print(f"Optical conductivity share = {kappa_optical:.5f} W/(m K)")
print(f"Model conductivity = {kappa_true:.5f} W/(m K)")
print(f"Relaxing smoothing error: formula = {100*smoothing_bound:.4f} % of C(0)")
print(f"Relaxing smoothing error: scan = {100*largest_relaxing_error:.4f} % of C(0)")
print(f"Universal splice bias p=16: direct = {100*universal_results[0][0]:.4f} %")
print(f"Universal splice bias p=16: formula = {100*universal_results[0][1]:.4f} %")
print(f"Example largest curve error p=16 = {100*curve_errors[0]:.3f} % of G(0)")
print(f"Example largest curve error p=64 = {100*curve_errors[1]:.3f} % of G(0)")
print(f"Splice bias, all modes p=16 = {bias_16:.5f} W/(m K)")
print(f"Splice bias, tail formula p=16 = {bias_tails:.5f} W/(m K)")
print(f"Splice bias, relaxing only p=16 = {bias_slow:.5f} W/(m K)")
print(f"Splice bias, all modes p=64 = {bias_64:.5f} W/(m K)")
print(f"Complete-level expected kappa = {level_integral:.5f} W/(m K)")
print(f"Complete-level bias = {complete_bias:.5f} W/(m K)")
print(f"Independent streams = {stream_count}; each run = {run_time/1000:.3f} ns")
print("Lag ps | exact G | expected F | sampled F | standard error")
print("G, F and their errors below are in W/(m K ps)")
for row in table:
    print(f"{row[0]:.2f} | {row[1]:.5f} | {row[2]:.5f} | {row[3]:.5f} | {row[4]:.5f}")
print(f"Sampled kappa = {kappa_mean:.3f} W/(m K)")
print(f"Standard error of sampled kappa = {kappa_error:.3f} W/(m K)")
print(f"Effective integral cutoff = {cutoff:.2f} ps")
print(f"Single-stream kappa scatter: measured = {100*relative_scatter:.1f} %")
print(f"Single-stream kappa scatter: formula = {100*predicted_scatter:.1f} %")
print(f"Noise at 20.48 ps, raw: measured = {raw_noise:.4f} W/(m K ps)")
print(f"Noise at 20.48 ps, raw: formula = {raw_noise_law:.4f} W/(m K ps)")
print(f"Noise at 20.48 ps, block: measured = {block_noise:.4f} W/(m K ps)")
print(f"Noise at 20.48 ps, block: formula = {block_noise_law:.4f} W/(m K ps)")
print(f"Quantum/classical heat capacity at 5 THz = {heat_capacity_ratio(5):.4f}")
print(f"Quantum/classical heat capacity at 20 THz = {heat_capacity_ratio(20):.4f}")
print(f"Smallest cell wave vector / Debye wave vector = {100*long_wave_share:.1f} %")
print(f"Cell temperature fluctuation = {temperature_fluctuation:.2f} K")
print(f"Rough highest phonon frequency = {highest_phonon_THz:.0f} THz")
print(f"Sampling frequency limit = {1/(2*dt):.0f} THz")
assert highest_phonon_THz < 1/(2*dt)
print("finished without a failed check")
```

It prints:

```
Channels p = 16; ratio m = 2; levels = 10; q = 8
Sampling interval = 0.010 ps
Longest stored lag = 76.80 ps
Correlation sums: multiple-tau = 160
Correlation sums: all fine lags = 7681
Products per sample, multiple-tau = 31.97
Temperature = 450 K; cell edge = 4.0 nm
Lattice spacing = 0.40 nm; atoms = 5000
Relaxing channel 1: kappa = 0.80 W/(m K), tau = 0.3 ps
Relaxing channel 2: kappa = 1.20 W/(m K), tau = 2.0 ps
Relaxing channel 3: kappa = 0.60 W/(m K), tau = 12.0 ps
Optical: 5.0 THz, decay 1.0 ps, amplitude 6.0 W/(m K ps)
Kernel at zero lag = 9.3167 W/(m K ps)
RMS heat flux = 20.17 GW/m^2
Optical conductivity share = 0.00607 W/(m K)
Model conductivity = 2.60607 W/(m K)
Relaxing smoothing error: formula = 0.0705 % of C(0)
Relaxing smoothing error: scan = 0.0706 % of C(0)
Universal splice bias p=16: direct = 0.2923 %
Universal splice bias p=16: formula = 0.2818 %
Example largest curve error p=16 = 13.881 % of G(0)
Example largest curve error p=64 = 1.866 % of G(0)
Splice bias, all modes p=16 = 0.07965 W/(m K)
Splice bias, tail formula p=16 = 0.07968 W/(m K)
Splice bias, relaxing only p=16 = 0.00738 W/(m K)
Splice bias, all modes p=64 = 0.00371 W/(m K)
Complete-level expected kappa = 2.60539 W/(m K)
Complete-level bias = -0.00068 W/(m K)
Independent streams = 96; each run = 2.621 ns
Lag ps | exact G | expected F | sampled F | standard error
G, F and their errors below are in W/(m K ps)
0.16 | 3.74756 | 3.70186 | 3.70875 | 0.00745
0.64 | 1.77659 | 1.43006 | 1.43220 | 0.00700
2.56 | 0.35107 | 0.21069 | 0.20697 | 0.00457
10.24 | 0.02495 | 0.02503 | 0.03050 | 0.00345
20.48 | 0.00909 | 0.00913 | 0.00869 | 0.00350
40.96 | 0.00165 | 0.00167 | -0.00029 | 0.00245
Sampled kappa = 2.585 W/(m K)
Standard error of sampled kappa = 0.083 W/(m K)
Effective integral cutoff = 79.36 ps
Single-stream kappa scatter: measured = 31.3 %
Single-stream kappa scatter: formula = 34.8 %
Noise at 20.48 ps, raw: measured = 0.1122 W/(m K ps)
Noise at 20.48 ps, raw: formula = 0.0946 W/(m K ps)
Noise at 20.48 ps, block: measured = 0.0343 W/(m K ps)
Noise at 20.48 ps, block: formula = 0.0343 W/(m K ps)
Quantum/classical heat capacity at 5 THz = 0.9766
Quantum/classical heat capacity at 20 THz = 0.6937
Smallest cell wave vector / Debye wave vector = 16.1 %
Cell temperature fluctuation = 3.67 K
Rough highest phonon frequency = 20 THz
Sampling frequency limit = 50 THz
finished without a failed check
```
